Interface-state density from the local slope of Schottky barrier heights

**Two contacts and a constant density**

Put two different metals on the same n-type semiconductor, with the same thin layer between metal and semiconductor. If the interface states have a constant density, the two barrier heights determine it, provided that the work functions and the properties of the layer are known.

Measure depth u downward from the conduction-band edge at the interface. The barrier height φ_B is then the depth of the Fermi level. The metal has work function φ_M and the semiconductor has electron affinity χ, all in eV. The interface states are neutral when filled up to depth u_N. Assume for now that they are in equilibrium with the metal at low temperature, and that the depletion charge is negligible.

If φ_B lies deeper than u_N, the states between u_N and φ_B have lost their electrons. With density D per area and energy, their number per area is

n = D(φ_B − u_N).

The interface carries charge +en and the metal −en. By Gauss's law the field in the layer, of thickness δ and permittivity ε_i, is en/ε_i, directed from the semiconductor to the metal. The semiconductor side has the higher electrostatic potential, so an electron's energy is lower there by

αn, α = e²δ/ε_i.

The vacuum level lies φ_M above the common Fermi level at the metal and χ + φ_B above it at the semiconductor. Hence

χ + φ_B = φ_M − αn,

φ_M = χ + φ_B + αD(φ_B − u_N).

Subtract this equation for contact 1 from that for contact 2:

φ_M2 − φ_M1 = (1 + αD)(φ_B2 − φ_B1).

The slope S = (φ_B2 − φ_B1)/(φ_M2 − φ_M1) therefore obeys

S = 1/(1 + αD), D = (1/S − 1)/α.

Without states S = 1, and the barrier follows the work function. For αD → ∞, S → 0 and the barrier is pinned at u_N. Since D cannot be negative, an admissible slope satisfies 0 < S ≤ 1.

A layer of 0.5 nm with relative permittivity 3.9 has α = 0.232 eV per 10¹³ cm⁻². All densities below are in units of 10¹³ cm⁻² eV⁻¹. A slope of 0.471 then gives

D = (1/0.471 − 1)/0.232 = 4.8.

**When the density depends on energy**

The number of emptied states is now an integral, and the balance becomes

φ_M = χ + φ_B + α ∫ from u_N to φ_B of D(u) du.

Subtraction for two contacts shows that their inverse slope is 1 + α⟨D⟩, where ⟨D⟩ is the mean density between the two barrier depths. Letting the contacts approach each other, or differentiating with respect to φ_B, gives

dφ_M/dφ_B = 1 + αD(φ_B),

D(φ_B) = (1/S − 1)/α, S = dφ_B/dφ_M.

Each value of D belongs to the depth φ_B at which the slope was taken. Depths that no barrier reaches remain unknown. The affinity and u_N have dropped out, but α has not: the data determine αD, and a separate value of δ/ε_i is needed for D.

The derivation also assumes one α for all metals. If α varies along the series, differentiation adds a term:

1/S = 1 + αD + n dα/dφ_B.

If one nominal value α₀ is used in the inversion, the apparent density is then wrong by (α/α₀ − 1)D + (n/α₀)dα/dφ_B. A similar error arises if the metals create different interface states.

The neutrality level follows from n = 0, that is, from the point where the data cross the line φ_B = φ_M − χ. Let the affinity used be wrong by δχ. The crossing moves by δx along the work-function axis, with

Sδx = δx − δχ, so δx = δχ/(1 − S).

The inferred level shifts by Sδx = Sδχ/(1 − S) = δχ/(αD). An error δb in the fitted barrier gives δb + Sδx = δx, hence a shift δb/(1 − S). Both results are first order. The level is poorly determined when S is close to 1, because the two lines are nearly parallel.

**Why noise forbids simple differences**

Let each barrier carry independent noise of standard deviation σ. The difference of two barriers has standard deviation √2σ, so neighbours a distance h apart in work function give a slope noise √2σ/h. For σ = 15 meV and h = 58.6 meV this is 0.36, not much less than the average slope of 0.471 in the example below. Closer contacts make it worse. The slope has to be drawn from many contacts together.

**Three contacts by hand**

Take three work functions x₁, x₂, x₃ with spacing h and measured barriers y₁, y₂, y₃. Seek a smooth curve b(x) that minimizes

Σ(y_i − b(x_i))² + λ∫b''² dx.

The first term asks for fidelity, the second penalizes a changing slope. For given fitted values f_i, the smoothest curve has a b'' that is linear between contacts and zero at both ends, as shown in the next section. Here b'' is a tent of height γ at x₂. Integrating it twice gives

f₁ − 2f₂ + f₃ = γ ∫ from −h to h of (1 − |t|/h)(h − |t|) dt = 2γh²/3.

Call the left side c_f. Then γ = 3c_f/(2h²), and the penalty integral is

∫b''² dx = γ²(2h/3) = 3c_f²/(2h³).

Setting the derivatives with respect to the f_i to zero yields, with v = (1, −2, 1),

y − f = (3λ/(2h³)) c_f v.

Multiply by v, using v·v = 6, and write c = y₁ − 2y₂ + y₃:

c − c_f = (9λ/h³)c_f, c_f = c/(1 + 9λ/h³).

Smoothing thus shrinks the measured bend c and leaves the straight part alone. By symmetry the slope at x₂ is m = (y₃ − y₁)/(2h). The tent adds γh/2 on each side, so

S(x₁) = m − 3c_f/(4h), S(x₂) = m, S(x₃) = m + 3c_f/(4h).

Each slope, if admissible, gives one density at one depth.

To choose λ, require the misfit to be as large as the noise: the sum of squared residuals should equal 3σ². Since y − f = v(c − c_f)/6, that sum is (c − c_f)²/6, and therefore

|c_f| = |c| − 3√2σ.

If |c| is below 3√2σ, a straight line already fits within the noise, and the data do not demand an energy-dependent density. Noise alone gives c a standard deviation √6σ, so this threshold is √3 standard deviations.

**Any number of contacts**

First, the shape of the curve. Let g be the cubic spline through the values f_i with g'' = 0 at both ends, and let b = g + r be another smooth curve through the same values, so that r(x_i) = 0. Integrate by parts:

∫g''r'' dx = [g''r'] − ∫g'''r' dx = 0.

The bracket vanishes because g'' is zero at the ends. The integral vanishes because g''' is constant on each interval and r is zero at its limits. Hence ∫b''² = ∫g''² + ∫r''², and the natural spline g has the smallest penalty.

Let h_i = x_{i+1} − x_i and let γ_i be the second derivative at x_i, zero at the two ends. Within an interval, with t = x − x_i,

b' = (f_{i+1} − f_i)/h_i − h_i(2γ_i + γ_{i+1})/6 + γ_i t + (γ_{i+1} − γ_i)t²/(2h_i).

Continuity of b' at each interior contact requires

h_{i−1}γ_{i−1}/6 + (h_{i−1} + h_i)γ_i/3 + h_iγ_{i+1}/6 = (f_{i+1} − f_i)/h_i − (f_i − f_{i−1})/h_{i−1}.

Write this as Rγ = Qᵀf. The integral of the square of the piecewise linear b'' is γᵀRγ, with the same matrix R. Substituting γ = R⁻¹Qᵀf gives

∫b''² dx = fᵀKf, K = QR⁻¹Qᵀ.

The condition for the minimum is −2(y − f) + 2λKf = 0, so

f = (I + λK)⁻¹y.

Expand y in the orthonormal eigenvectors of K, with eigenvalues k_j and coefficients c_j. The residual sum is

Σ_j [λk_j/(1 + λk_j)]² c_j².

Every term with k_j > 0 and c_j ≠ 0 grows with λ. The sum runs from zero to the residual of the least-squares straight line. If that residual exceeds Nσ², one value of λ makes the sum equal to Nσ²; a root search in log λ finds it. This is the discrepancy rule. It tends to smooth too much, because even a correctly adapted fit absorbs part of the noise and leaves less than Nσ².

The algorithm is then:

1. Sort the contacts by work function, build K and find λ.
2. Compute f, then b and S = b' on a fine grid of work functions.
3. Stop if S ≤ 0 anywhere, since a depth would then not belong to a unique contact. Flag S > 1, which means a negative density.
4. Plot (1/S − 1)/α against b, not against φ_M.

**Resolution and noise**

For dense, uniform data with ν contacts per eV, replace the sum by ν∫dx. In the interior the minimum obeys

ν(b − y) + λb'''' = 0.

A wave of wavenumber k in y is therefore multiplied by

1/(1 + (kℓ)⁴), ℓ = (λ/ν)^(1/4).

A wavelength of 2πℓ is thus halved, and one of 4ℓ keeps only 14%. A sharp feature is spread to a full width at half maximum of about 2.9ℓ in work function, or about 2.9Sℓ in depth.

The noise of D at a fixed depth has two sources, because noise changes the slope and also moves the point where the curve reaches that depth. Keeping b fixed requires Sδx + δb = 0. With S' = dS/dφ_M, the slope at the new point changes by

δS + S'δx = δS − (S'/S)δb.

Since dD/dS = −1/(αS²), first order gives

δD = −[δS − (S'/S)δb]/(αS²).

For fixed λ, δS and δb are linear in the data noise. The standard deviation of D is thus σ times the root of the sum of squared weights. The factor 1/S² shows why strong pinning is hard to resolve. This band contains neither the bias caused by smoothing nor the extra scatter that arises when λ is chosen from the same noisy data.

**Thirty synthetic contacts**

The example has the scale of n-type 4H-SiC at 300 K, with χ = 3.3 eV and the layer above. The assumed density is a background of 1.5 plus a Gaussian peak of height 6.0, centred at 1.50 eV with standard deviation 0.15 eV, and u_N = 1.45 eV. It is a test profile, not a measured spectrum.

Thirty work functions run from 4.0 to 5.7 eV, the inner ones displaced at random by up to 0.3 of the mean spacing. Solving the low-temperature balance gives barriers from 1.04 to 1.91 eV. Gaussian noise of 15 meV is then added.

The straight-line fit has slope 0.471, hence the uniform density 4.8 found earlier. Its rms residual is 25 meV, above the noise, so the discrepancy rule has a solution: λ = 0.0293 eV³. With ν = 30/1.7 per eV,

ℓ = (0.0293 × 1.7/30)^(1/4) = 0.20 eV.

At the peak the true slope is 1/(1 + 0.232 × 7.5) = 0.365, so a sharp feature there is spread over about 2.9 × 0.365 × 0.20 eV = 0.21 eV in depth. Two narrow peaks much closer than this merge into one; the exact limit depends on their heights and on the background. The smallest fitted slope is 0.398, which gives D = (1/0.398 − 1)/0.232 = 6.5.

In the table, "clean" is the result of smoothing noise-free barriers with the same λ, and "found" uses the noisy data. The last column is the fraction of 400 new noisy data sets, each with its own λ, in which the truth lay within two calculated standard deviations.

| u (eV) | true | clean | found | noise | covered |
|---|---|---|---|---|---|
| 1.20 | 2.31 | 3.20 | 3.08 | 0.23 | 0.44 |
| 1.35 | 5.14 | 4.86 | 4.71 | 0.24 | 0.83 |
| 1.50 | 7.50 | 6.75 | 6.52 | 0.33 | 0.69 |
| 1.65 | 5.14 | 4.97 | 4.94 | 0.26 | 0.88 |
| 1.80 | 2.31 | 3.49 | 3.44 | 0.28 | 0.38 |

The peak is found at the right depth, but it is too low and too broad: the density found is too small at the three middle depths and too large at 1.20 and 1.80 eV. The clean column shows the same pattern, so most of this error is smoothing bias. Unbiased Gaussian errors with the calculated standard deviations would give a coverage near 0.95. Most of the shortfall comes from the bias. The new choice of λ for each data set works both ways. It makes the standard deviation of D over the data sets two to three times the noise column, so that even about their own mean the estimates are covered only 75 to 95% of the time. But the λ of the table is larger than in about three quarters of the data sets (the median is 0.018 eV³), and with λ held at 0.0293 eV³ the coverage at 1.20, 1.50 and 1.80 eV would be lower still, about 0.01, 0.40 and 0.00. The noise band is therefore not a total error bar.

The neutrality level comes out at 1.444 eV, with a noise of 7 meV at fixed λ. An affinity error of 0.1 eV would move it by about 70 meV on the fitted curve, so here the affinity matters more than the barrier noise.

**How much noise is tolerable**

Measure the error as the rms deviation of D at 14 depths from 1.15 to 1.80 eV, divided by the mean true density there. The uniform density from the straight line has an error of 0.42. The following medians come from 250 data sets each, with the same contacts and λ chosen anew:

- 5 meV barrier noise: 0.06
- 15 meV: 0.14
- 45 meV: 0.40

At 45 meV, 30% of the data sets are already satisfied by a straight line, and the median reconstruction is hardly better than a constant.

Generalized cross-validation is another way to choose λ. It minimizes the residual sum divided by [N − tr (I + λK)⁻¹]², without using σ. At 15 meV its median error is also 0.14, but about 1% of the fitted slopes are inadmissible; for the discrepancy rule the fraction was below 0.01%. For differences between neighbours the fraction is 21%.

Work functions are uncertain too. Let the true value differ from the tabulated one by an independent error η of standard deviation σ_M. To first order the barrier changes by Sη, so the variance about the curve is

σ² = σ_B² + S²σ_M².

In choosing λ, S is replaced here by the straight-line slope. With σ_B held at 15 meV, σ_M = 50 meV raises the median error to 0.28, and σ_M = 100 meV raises it to 0.42, no better than the uniform density.

**Corrections and real contacts**

At temperature T the Fermi edge is not sharp. Differentiating the occupied number replaces D(φ_B) by

∫D(u) sech²[(u − φ_B)/(2kT)]/(4kT) du.

Numerical integration at 300 K lowers the apparent peak from 7.50 to 7.23, before any smoothing.

Depletion adds N_dW positive charges per area, where N_d is the doping and W the depletion width. For band bending V, as an energy, V = e²N_dW²/(2ε_s). Hence dV/dW = e²N_dW/ε_s, and the apparent density gains

d(N_dW)/dV = ε_s/(e²W).

At the density peak, V is the barrier of 1.50 eV less the depth of the bulk Fermi level, taken as 0.20 eV, and less a thermal correction kT = 0.026 eV. With N_d = 10¹⁶ cm⁻³, relative permittivity 9.7 and this V = 1.27 eV, W is 370 nm and the gain is 0.015, about 0.2% of the peak. The depletion charge also shifts the crossing that defines the neutrality level, which comes out about 5 meV too shallow.

Image-force lowering Δ varies as V^(1/4), since it goes as the square root of the surface field. The measured slope is therefore multiplied by 1 − Δ/(4V). For the contact at the peak the standard formula, which assumes a metal in direct contact and is used here with the static permittivity, gives Δ = 32 meV, and D appears larger by 0.07, or 1%. The lowering also makes every barrier appear too shallow, which matters more away from the peak: at 1.35 eV the apparent density is 5.95 instead of 5.14. By the rule δb/(1 − S), the neutrality level comes out about 50 meV too shallow. These numbers give only the scale of the effect. The barrier maximum lies about 2 nm from the interface, so the 0.5 nm layer matters. If the interface states screen the electron statically, Δ is about 29 meV. If they do not, the classical potential energy keeps rising toward the interface and defines no lowering at all. Barriers measured by carrier emission need a correction of up to a few tens of meV before the inversion, and its size is uncertain. Barriers from capacitance do not contain the lowering.

The rough SiC parameters give barriers of a plausible size, but barrier noise of 15 meV across different metals is optimistic. Work functions can depend on crystal face and preparation by roughly 0.1 eV or more, which by the estimate above is enough to make the typical rms error of the reconstruction as large as that of a constant density. Metals that react with SiC also break the assumption of one common interface.

The layer itself is a further weak point. Its largest field is 9.8 MV/cm, close to the rough breakdown strength of thick silicon dioxide. Bulk properties such as this strength or the permittivity do not simply carry over to a layer a few atoms thick, so δ/ε_i is better read as an effective dipole parameter. At the deepest barrier the drop αn is 0.49 eV. If α rose linearly by 10% from 0.232 over the 0.87 eV range of barriers, while 0.232 was used throughout, the error there would be about 0.10 × 1.6 + 0.49 × (0.10/0.87)/0.232 = 0.40, against a true density of about 1.6. A reconstructed peak is evidence for an energy-dependent density of interface states only if such drifts, and the work-function scatter, are known to be small, and if the same noise added to a constant density rarely produces a peak as high.
